# Valence-band offsets from superlattices by double macroscopic averaging: verification in Python

```python
"""
Result under test: the valence-band offset of crystals A and B equals
  (bulk edge A - bulk edge B) + (U at centre of A - U at centre of B),
where U is the electrostatic potential energy of an electron in a periodic
A/B superlattice with thick layers, averaged over one spacing of A and one
spacing of B, and each bulk edge is measured from the cell mean of its electrostatic energy.

Model: electrons move along z only. Each atomic plane has a Gaussian ion
sheet of charge Z and two electrons per in-plane cell of area S. Hartree and
local exchange potentials are self-consistent. Internal units are Hartree
atomic units. A positive offset means that the edge of A is higher.
Fourier convention: f(z) = sum over G of f_G exp(i G z). Every structure is
mirror symmetric about z = 0, so all f_G are real.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import eigh, toeplitz
from scipy.optimize import brentq

BOHR = const.physical_constants["Bohr radius"][0] * 1e9      # nm
HARTREE = const.physical_constants["Hartree energy in eV"][0]  # eV
PI = np.pi

# chosen model parameters (nm converted to bohr)
side_nm = 0.400
spacing_nm = {"A": 0.300, "B": 0.283}
width_nm = {"A": 0.060, "B": 0.035}
S = (side_nm / BOHR) ** 2
Z = 2.0
a = {x: spacing_nm[x] / BOHR for x in "AB"}
width = {x: width_nm[x] / BOHR for x in "AB"}


def poisson(charge, G):
    """Electron potential energy from net positive charge; zero cell mean."""
    out = np.zeros_like(charge)
    out[1:] = -4 * PI * charge[1:] / G[1:] ** 2
    return out


def series(coef, G, z):
    """Evaluate a mirror-symmetric Fourier series at points z."""
    return np.cos(np.outer(np.atleast_1d(z), G)) @ coef


def levels(v_coef, length, k, count, vectors=False):
    """Lowest plane-wave levels at wave number k."""
    p = (len(v_coef) - 4) // 4
    rows = np.arange(-p, p + 1)
    H = toeplitz(v_coef[:2 * p + 1])
    H = H + np.diag(0.5 * (k + 2 * PI * rows / length) ** 2)
    return eigh(H, subset_by_index=[0, count - 1],
                eigvals_only=not vectors)


def local_xc(density, correlation):
    """Dirac exchange, optionally with Wigner correlation."""
    n = np.maximum(density, 1e-12)
    v = -(3 * n / PI) ** (1 / 3)
    if correlation:
        rs = (3 / (4 * PI * n)) ** (1 / 3)
        v = v - 0.44 / (rs + 7.8) - rs * 0.44 / (3 * (rs + 7.8) ** 2)
    return v


def scf(pos, sig, spacing, length, correlation=False, g_max=6.0):
    """Self-consistent periodic calculation with Anderson mixing."""
    nb = len(pos)
    p = int(g_max * length / (2 * PI))
    M = 4 * p + 4
    G = 2 * PI * np.rint(np.fft.fftfreq(M) * M) / length
    rows = np.arange(-p, p + 1)
    sheet = np.cos(np.outer(G, pos)) * Z / (S * length)
    ion = (sheet * np.exp(-np.outer(G ** 2, sig ** 2) / 2)).sum(axis=1)
    start = np.exp(-np.outer(G ** 2, (0.28 * spacing) ** 2) / 2)
    dens = (sheet * start).sum(axis=1)

    def effective(d):
        u = poisson(ion - d, G)
        grid_density = np.fft.ifft(d).real * M
        return u, np.fft.ifft(u).real * M + local_xc(grid_density,
                                                   correlation)

    nk = int(np.ceil(32 / nb))
    ks = (np.arange(nk) + 0.5) * PI / (nk * length)
    v = effective(dens)[1]
    old_v, old_r, beta = [], [], 0.12
    for _ in range(150):
        v_coef = np.fft.fft(v).real / M
        grid = np.zeros(M)
        for k in ks:
            vec = levels(v_coef, length, k, nb, True)[1]
            padded = np.zeros((M, nb))
            padded[rows] = vec
            psi = np.fft.ifft(padded, axis=0) * M
            grid += 2 * (abs(psi) ** 2).sum(axis=1) / (S * length * nk)
        dens = np.fft.fft(grid).real / M
        u, v_out = effective(dens)
        res = v_out - v
        if abs(res).max() < 1e-7:
            break
        old_v.append(v.copy())
        old_r.append(res.copy())
        old_v, old_r = old_v[-9:], old_r[-9:]
        new = v + beta * res
        if len(old_v) > 1:
            dv = np.diff(np.array(old_v), axis=0).T
            dr = np.diff(np.array(old_r), axis=0).T
            c = np.linalg.lstsq(dr, res, rcond=1e-10)[0]
            new = new - (dv + beta * dr) @ c
        v = new
    else:
        raise RuntimeError("self-consistency not reached")
    return SimpleNamespace(G=G, u=u, v=np.fft.fft(v_out).real / M,
                           dens=dens, ion=ion, sheet=sheet, L=length)


def bulk(x, correlation=False, g_max=6.0):
    r = scf(np.array([0.0]), np.array([width[x]]), np.array([a[x]]),
            a[x], correlation, g_max)
    r.ev, r.ec = levels(r.v, a[x], PI / a[x], 2)
    return r


def superlattice(n, stretch=0.0, correlation=False):
    """Layer A is centred at 0, layer B at half the period."""
    length = n * (a["A"] + a["B"]) + 2 * stretch
    j = np.arange(n) - (n - 1) / 2
    pos = np.concatenate([j * a["A"], length / 2 + j * a["B"]])
    sig = np.repeat([width["A"], width["B"]], n)
    spacing = np.repeat([a["A"], a["B"]], n)
    return scf(pos, sig, spacing, length, correlation)


def window(G, length):
    """Fourier factor of a running average over the given length."""
    return np.sinc(G * length / (2 * PI))


def lineup(r, u=None):
    """Doubly averaged electrostatic energy, centre A minus centre B."""
    u = r.u if u is None else u
    smooth = u * window(r.G, a["A"]) * window(r.G, a["B"])
    at = series(smooth, r.G, [0.0, r.L / 2])
    return at[0] - at[1]


def central_edge(r, centre, spacing):
    """Valence edge of the central cell potential repeated periodically."""
    z = centre + np.fft.fftfreq(44) * spacing
    coef = np.fft.fft(series(r.v, r.G, z)).real / 44
    return levels(coef, spacing, PI / spacing, 1)[0]


# bulk calculations, checked by a larger basis and by finite differences
crystal = {x: bulk(x) for x in "AB"}
mass = {}
for x in "AB":
    b = crystal[x]
    assert abs(b.ev - bulk(x, g_max=10.0).ev) < 1e-5
    N = 400
    h = a[x] / N
    H = np.diag(series(b.v, b.G, np.arange(N) * h) + 1 / h ** 2)
    H -= (np.eye(N, k=1) + np.eye(N, k=-1)) / (2 * h ** 2)
    H[0, -1] = H[-1, 0] = 1 / (2 * h ** 2)   # antiperiodic zone edge
    fd = eigh(H, eigvals_only=True, subset_by_index=[0, 1])
    assert abs(fd[0] - b.ev) < 2e-5 and abs(fd[1] - b.ec) < 2e-5
    q = 0.005
    below = levels(b.v, a[x], PI / a[x] - q, 1)[0]
    mass[x] = q ** 2 / (2 * (b.ev - below))
bulk_term = crystal["A"].ev - crystal["B"].ev

# thickness series, with two roads to the offset from each superlattice run
counts = [2, 3, 4, 6, 8, 12, 16, 20]
table = {}
for n in counts:
    r = superlattice(n)
    top, bottom = levels(r.v, r.L, 0.0, 2 * n + 1)[-2:]
    assert bottom > top, "superlattice must be insulating"
    direct = (central_edge(r, 0.0, a["A"])
              - central_edge(r, r.L / 2, a["B"]))
    table[n] = SimpleNamespace(r=r, dv=lineup(r), direct=direct, top=top,
                               vbo=bulk_term + lineup(r))
last = table[20]
r, vbo = last.r, last.vbo
assert vbo > 0
assert abs(vbo - last.direct) * HARTREE < 0.005
assert abs(table[16].vbo - vbo) * HARTREE < 0.005
thin_error = max(abs(table[n].vbo - vbo) for n in (2, 3, 4))
assert thin_error > abs(table[16].vbo - vbo)

# double average from its definition: nested real-space integrals
x_gl, w_gl = np.polynomial.legendre.leggauss(24)
double = r.u * window(r.G, a["A"]) * window(r.G, a["B"])
for z0 in (0.0, 0.21 * r.L, r.L / 2):
    z = z0 + x_gl[:, None] * a["A"] / 2 + x_gl[None, :] * a["B"] / 2
    values = series(r.u, r.G, z.ravel()).reshape(z.shape)
    nested = w_gl @ values @ w_gl / 4
    assert abs(nested - series(double, r.G, z0)[0]) < 1e-7

# line-up from the dipole of the doubly averaged charge
z = np.linspace(0, r.L / 2, 4001)
charge = (r.ion - r.dens) * window(r.G, a["A"]) * window(r.G, a["B"])
dipole_step = -4 * PI * simpson((r.L / 2 - z) * series(charge, r.G, z), x=z)
assert abs(dipole_step - last.dv) < 1e-5

# ripple in the central cell of B: none, one and two averages
zb = r.L / 2 + np.linspace(-0.5, 0.5, 201) * a["B"]
raw = np.ptp(series(r.u, r.G, zb))
single = np.ptp(series(r.u * window(r.G, a["A"]), r.G, zb))
both = np.ptp(series(double, r.G, zb))
B = crystal["B"]
single_bulk = np.ptp(series(B.u * window(B.G, a["A"]), B.G, zb))
assert abs(single / single_bulk - 1) < 0.05
assert both * HARTREE < 0.005

# another ionic width in the reference potential: terms move, sum stays
alt_nm = 0.070
alt = alt_nm / BOHR
alt_ion = r.sheet.sum(axis=1) * np.exp(-r.G ** 2 * alt ** 2 / 2)
alt_dv = lineup(r, poisson(alt_ion - r.dens, r.G))
shift = {x: 2 * PI * Z * (alt ** 2 - width[x] ** 2) / (S * a[x])
         for x in "AB"}
alt_bulk = bulk_term - shift["A"] + shift["B"]
assert abs(alt_bulk + alt_dv - vbo) < 1e-6
assert abs(alt_dv - last.dv) * HARTREE > 0.05

# confinement of the highest hole level, against a finite-well envelope
smooth_A = series(double, r.G, 0.0)[0]
confinement = crystal["A"].ev + smooth_A - last.top
LA, LB = 20 * a["A"], 20 * a["B"]
hard_wall = PI ** 2 / (2 * mass["A"] * LA ** 2)


def matching(E):
    k = np.sqrt(2 * mass["A"] * E)
    kap = np.sqrt(2 * mass["B"] * (vbo - E))
    return (k * np.tan(k * LA / 2) / mass["A"]
            - kap * np.tanh(kap * LB / 2) / mass["B"])


envelope = brentq(matching, 1e-9, min(hard_wall, vbo) * (1 - 1e-7))
assert 0 < confinement < hard_wall
assert abs(envelope / confinement - 1) < 0.25

# sizes of neglected effects, at equal thickness where a run is needed
stretch_nm = 0.010
moved = superlattice(12, stretch=stretch_nm / BOHR)
stretch_change = lineup(moved) - table[12].dv
corr_bulk = bulk("A", True).ev - bulk("B", True).ev
corr_vbo = corr_bulk + lineup(superlattice(12, correlation=True))
corr_change = corr_vbo - table[12].vbo
relaxed_nm = 0.293            # rough relaxed spacing of the A-type alloy
shear_potential = 1.8         # eV, rough magnitude
spin_orbit = {"A": 0.36, "B": 0.34}   # eV, rough
strain_zz = spacing_nm["A"] / relaxed_nm - 1
strain_xx = side_nm / (np.sqrt(2) * relaxed_nm) - 1
strain_shift = shear_potential * abs(strain_zz - strain_xx)
so_change = (spin_orbit["A"] - spin_orbit["B"]) / 3
thermal = const.k * 300 / const.e

print(f"in-plane side {side_nm:.3f} nm; ion charge {Z:.0f} e per plane")
for x in "AB":
    b = crystal[x]
    print(f"{x}: spacing {spacing_nm[x]:.3f} nm, ion width "
          f"{width_nm[x]:.3f} nm")
    print(f"{x}: bulk valence edge from mean {b.ev * HARTREE:.4f} eV, "
          f"gap {(b.ec - b.ev) * HARTREE:.4f} eV")
    print(f"{x}: finite-step hole mass along z {mass[x]:.4f} electron masses")
print(f"bulk term A-B {bulk_term * HARTREE:.4f} eV")
print("n | layer A nm | line-up eV | offset eV | central-cell offset eV")
for n in counts:
    t = table[n]
    print(f"{n:2d} | {n * spacing_nm['A']:.3f} | {t.dv * HARTREE:.4f} | "
          f"{t.vbo * HARTREE:.4f} | {t.direct * HARTREE:.4f}")
print(f"filter full width {spacing_nm['A'] + spacing_nm['B']:.3f} nm")
print(f"offset change n=16 to 20: "
      f"{(vbo - table[16].vbo) * HARTREE * 1000:.3f} meV")
print(f"two-road difference at n=20: "
      f"{(vbo - last.direct) * HARTREE * 1000:.3f} meV")
print(f"line-up from charge dipole {dipole_step * HARTREE:.4f} eV")
print(f"B ripple, peak to peak, no average {raw * HARTREE:.4f} eV")
print(f"B ripple, A window only {single * HARTREE:.4f} eV")
print(f"B ripple predicted from bulk {single_bulk * HARTREE:.4f} eV")
print(f"B ripple, both windows {both * HARTREE * 1000:.4f} meV")
print(f"reference ion width changed to {alt_nm:.3f} nm:")
print(f"  bulk term {alt_bulk * HARTREE:.4f} eV, "
      f"line-up {alt_dv * HARTREE:.4f} eV")
print(f"  offset {(alt_bulk + alt_dv) * HARTREE:.4f} eV")
print(f"top level below A edge, n=20: {confinement * HARTREE:.4f} eV")
print(f"  finite-well estimate {envelope * HARTREE:.4f} eV, "
      f"hard-wall {hard_wall * HARTREE:.4f} eV")
print(f"neglected: correlation changes offset by "
      f"{corr_change * HARTREE:.4f} eV (n=12)")
print(f"neglected: {stretch_nm:.3f} nm wider interfaces change it by "
      f"{stretch_change * HARTREE:.4f} eV (n=12)")
print(f"rough inputs: relaxed A spacing {relaxed_nm:.3f} nm, "
      f"shear potential {shear_potential:.1f} eV")
print(f"strain in A: normal {100 * strain_zz:.2f} %, "
      f"in-plane {100 * strain_xx:.2f} %")
print(f"neglected: shear-strain shift of top hole band {strain_shift:.3f} eV")
print(f"rough spin-orbit splittings A {spin_orbit['A']:.2f}, "
      f"B {spin_orbit['B']:.2f} eV")
print(f"neglected: spin-orbit change of offset {so_change:.4f} eV")
print(f"thermal energy at 300 K {thermal:.4f} eV")
print(f"final offset {vbo * HARTREE:.4f} eV = {vbo:.6f} hartree")
print("all good")
```

Output:

```
in-plane side 0.400 nm; ion charge 2 e per plane
A: spacing 0.300 nm, ion width 0.060 nm
A: bulk valence edge from mean -1.4920 eV, gap 1.5402 eV
A: finite-step hole mass along z 0.1015 electron masses
B: spacing 0.283 nm, ion width 0.035 nm
B: bulk valence edge from mean -1.5225 eV, gap 2.4456 eV
B: finite-step hole mass along z 0.1491 electron masses
bulk term A-B 0.0304 eV
n | layer A nm | line-up eV | offset eV | central-cell offset eV
 2 | 0.600 | 0.5752 | 0.6057 | 0.6086
 3 | 0.900 | 0.5516 | 0.5820 | 0.5795
 4 | 1.200 | 0.5412 | 0.5716 | 0.5729
 6 | 1.800 | 0.5334 | 0.5639 | 0.5644
 8 | 2.400 | 0.5313 | 0.5618 | 0.5620
12 | 3.600 | 0.5304 | 0.5608 | 0.5609
16 | 4.800 | 0.5303 | 0.5607 | 0.5607
20 | 6.000 | 0.5303 | 0.5607 | 0.5607
filter full width 0.583 nm
offset change n=16 to 20: -0.020 meV
two-road difference at n=20: -0.002 meV
line-up from charge dipole 0.5303 eV
B ripple, peak to peak, no average 3.3974 eV
B ripple, A window only 0.1913 eV
B ripple predicted from bulk 0.1912 eV
B ripple, both windows 0.0000 meV
reference ion width changed to 0.070 nm:
  bulk term 1.0090 eV, line-up -0.4483 eV
  offset 0.5607 eV
top level below A edge, n=20: 0.0558 eV
  finite-well estimate 0.0580 eV, hard-wall 0.1029 eV
neglected: correlation changes offset by 0.0094 eV (n=12)
neglected: 0.010 nm wider interfaces change it by -0.0067 eV (n=12)
rough inputs: relaxed A spacing 0.293 nm, shear potential 1.8 eV
strain in A: normal 2.39 %, in-plane -3.47 %
neglected: shear-strain shift of top hole band 0.105 eV
rough spin-orbit splittings A 0.36, B 0.34 eV
neglected: spin-orbit change of offset 0.0067 eV
thermal energy at 300 K 0.0259 eV
final offset 0.5607 eV = 0.020605 hartree
all good
```
